# Zeeman splitting of heavy and light holes in a tilted field: a program that tests the result

```python
# Result under test: for holes with H = C[(g1+5g/2)k^2 - 2g(k.J)^2] + b n.J,
# J = 3/2, C = hbar^2/2m0, n = unit vector of the magnetic field, weak b:
#   field parallel to k:      heavy splitting 3b, light splitting b
#   field perpendicular to k: heavy splitting 0,  light splitting 2b
# Energies are hole energies in meV, lengths in nm. delta = 4 g C k^2 is the
# light-heavy separation. Orbital effects of the field are sized separately.
import numpy as np
from scipy import constants as sc

MEV = sc.e * 1e-3
C = sc.hbar**2 / (2 * sc.m_e) / MEV * 1e18
MUB = sc.physical_constants["Bohr magneton"][0] / MEV
KB = sc.k / MEV


def spin(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)])


def dot(v, ops):
    return np.tensordot(v, ops, axes=1)


J = spin(1.5)
I4 = np.eye(4)

# Rough values typical of dilute (Cd,Mn)Te, and chosen conditions
g1, g2, g3 = 5.0, 1.6, 2.0
g = (2 * g2 + 3 * g3) / 5
exchange = 900.0      # magnitude of p-d exchange energy, meV
x_mn = 0.02           # fraction of cation sites with free Mn spins
field, temp = 0.05, 1.5
k = 0.2
so_gap = 900.0        # spin-orbit gap, meV
kappa = 0.5           # direct Zeeman parameter
asym = 50.0           # cubic inversion-asymmetry coefficient, meV nm^3
tau = 1e-13           # scattering time, s


def spherical(kv):
    kj = dot(kv, J)
    return C * ((g1 + 2.5 * g) * (kv @ kv) * I4 - 2 * g * kj @ kj)


def splittings(h):
    e = np.linalg.eigvalsh(h)
    return np.array([e[1] - e[0], e[3] - e[2]])


delta = 4 * g * C * k**2
zhat, xhat = np.array([0, 0, 1.0]), np.array([1.0, 0, 0])

# Zero-field energies for a tilted wave vector
kdir = np.array([1.0, 2.0, -0.7])
kdir /= np.linalg.norm(kdir)
side = np.cross(kdir, zhat)
side /= np.linalg.norm(side)
e_h, e_l = C * k**2 * (g1 - 2 * g), C * k**2 * (g1 + 2 * g)
assert np.allclose(np.linalg.eigvalsh(spherical(k * kdir)),
                   [e_h, e_h, e_l, e_l], atol=1e-10)

# First-order splittings for all angles, from full diagonalization
weak = 1e-4 * delta
for angle in np.linspace(0, np.pi / 2, 10):
    n = np.cos(angle) * kdir + np.sin(angle) * side
    found = splittings(spherical(k * kdir) + weak * dot(n, J)) / weak
    law = [3 * abs(np.cos(angle)),
           np.sqrt(np.cos(angle)**2 + 4 * np.sin(angle)**2)]
    assert np.allclose(found, law, atol=1e-3)


# Exact perpendicular-field levels and the cubic heavy-hole splitting
def roots(b):
    d = delta + np.array([b, -b])
    r = np.sqrt(d**2 + 3 * b**2)
    return np.concatenate([(d - r) / 2, (d + r) / 2])


for b_test in (0.02 * delta, 0.1 * delta):
    h = spherical(k * kdir) + b_test * dot(side, J)
    assert np.allclose(np.linalg.eigvalsh(h) - e_h,
                       np.sort(roots(b_test)), atol=1e-9)
    assert abs(splittings(h).sum() - 2 * b_test) < 1e-9
b_test = 0.02 * delta
heavy_small = splittings(spherical(k * kdir) + b_test * dot(side, J))[0]
assert abs(heavy_small / (1.5 * b_test**3 / delta**2) - 1) < 0.01


# Orbital moment by eliminating the other doublet; inv_l2 = e B / hbar
def orbital_split(inv_l2, n, heavy):
    kj = k * J[2]
    dh = [-2 * g * C * (Ja @ kj + kj @ Ja) for Ja in J]
    p = [0, 3] if heavy else [1, 2]
    q = [1, 2] if heavy else [0, 3]
    gap = -delta if heavy else delta
    m = np.zeros((2, 2), complex)
    for c in range(3):
        a, b = (c + 1) % 3, (c + 2) % 3
        t = (dh[a][np.ix_(p, q)] @ dh[b][np.ix_(q, p)]
             - dh[b][np.ix_(p, q)] @ dh[a][np.ix_(q, p)])
        m += n[c] * 0.5j * inv_l2 * t / gap
    return np.ptp(np.linalg.eigvalsh(m))


# Independent check: Landau levels for field parallel to k
inv_l2 = 1e-4 * k**2
size = 14
low = np.diag(np.sqrt(np.arange(1, size)), 1)
K = [np.sqrt(inv_l2 / 2) * (low + low.T),
     np.sqrt(inv_l2 / 2) * (low - low.T) / 1j, k * np.eye(size)]
landau = np.kron(sum(q @ q for q in K), C * (g1 + 2.5 * g) * I4).astype(complex)
for i in range(3):
    for j in range(3):
        landau -= C * g * np.kron(K[i] @ K[j] + K[j] @ K[i], J[i] @ J[j])
ev, vec = np.linalg.eigh(landau)
level = []
for s in range(4):
    best = np.argmax(abs(vec[s])**2)
    assert abs(vec[s, best])**2 > 0.9
    level.append(ev[best])
for pair, heavy in (((0, 3), True), ((1, 2), False)):
    exact = abs(level[pair[0]] - level[pair[1]])
    assert abs(exact / orbital_split(inv_l2, zhat, heavy) - 1) < 0.02
    assert abs(exact / (6 * g * C * inv_l2) - 1) < 0.02
    assert orbital_split(inv_l2, xhat, heavy) < 1e-12

# Exchange-enhanced Zeeman energy for independent Mn spins: Curie law against
# thermal average. Residual antiferromagnetic coupling, often described by
# replacing T with T + T0, is left out; T0 = 1 K would lower b by 40 percent.
zeeman_mn = 2 * MUB * field
mean_s = 2.5 * 3.5 * zeeman_mn / (3 * KB * temp)
ms = np.arange(-2.5, 3)
weights = np.exp(ms * zeeman_mn / (KB * temp))
mean_s_full = (ms * weights).sum() / weights.sum()
assert abs(mean_s / mean_s_full - 1) < 0.01
b = exchange * x_mn * mean_s / 3
par = splittings(spherical(k * zhat) + b * J[2])
perp = splittings(spherical(k * zhat) + b * J[0])
assert np.allclose(par, [3 * b, b], atol=1e-9)

# Six-band model: exchange acts on the spin, 3b s.n, which projects to b J.n
L = [np.kron(a, np.eye(2)) for a in spin(1)]
S = [np.kron(np.eye(3), a) for a in spin(0.5)]


def six_band(n, gap, amp):
    ls = sum(a @ c for a, c in zip(L, S))
    h = C * k**2 * ((g1 + 4 * g) * np.eye(6) - 6 * g * L[2] @ L[2])
    h = h + gap / 3 * (np.eye(6) - 2 * ls)
    h = h + 3 * amp * sum(n[i] * S[i] for i in range(3))
    e = np.linalg.eigvalsh(h)
    return np.array([e[1] - e[0], e[3] - e[2]])


for n, four in ((zhat, par), (xhat, perp)):
    assert np.allclose(six_band(n, 1e7, b), four, atol=1e-3)
six_par, six_perp = six_band(zhat, so_gap, b), six_band(xhat, so_gap, b)

# Cubic warping: first-order splitting per b for every direction of k
PAULI = 2 * spin(0.5)


def response(u, ga, gb):
    h = (g1 + 2.5 * ga) * I4.astype(complex)
    for i in range(3):
        h -= 2 * ga * u[i]**2 * J[i] @ J[i]
        for j in range(i):
            h -= 2 * gb * u[i] * u[j] * (J[i] @ J[j] + J[j] @ J[i])
    v = np.linalg.eigh(h)[1]
    basis = np.linalg.svd(u.reshape(1, 3))[2][1:].T
    out = []
    for cols in (v[:, :2], v[:, 2:]):
        G = np.array([[np.trace(s @ cols.conj().T @ a @ cols).real
                       for a in J] for s in PAULI])
        sv = np.linalg.svd(G @ basis, compute_uv=False)
        out += [np.linalg.norm(G @ u), sv[0], sv[1]]
    return np.array(out)


assert np.allclose(response(kdir, g, g), [3, 0, 0, 1, 2, 2], atol=1e-9)
for u in (zhat, np.ones(3) / np.sqrt(3)):
    assert np.allclose(response(u, g2, g3)[1:3], 0, atol=1e-9)
scan = np.array([response(np.array([np.sin(t) * np.cos(f),
                                   np.sin(t) * np.sin(f), np.cos(t)]), g2, g3)
                 for t in np.linspace(0, np.pi / 2, 31)
                 for f in np.linspace(0, np.pi / 4, 16)])

# Cubic inversion asymmetry asym*w.J, with w always perpendicular to k.
# Asymmetry terms linear in k are left out; along [110] they can split the
# heavy holes at zero field by far more than this cubic term does.
def asymmetry_split(u):
    kx, ky, kz = k * u
    w = np.array([kx * (ky**2 - kz**2), ky * (kz**2 - kx**2),
                  kz * (kx**2 - ky**2)])
    assert abs(w @ u) < 1e-12
    return splittings(spherical(k * u) + asym * dot(w, J))


asym_110 = asymmetry_split(np.array([1, 1, 0]) / np.sqrt(2))
asym_001 = asymmetry_split(zhat)
assert np.all(asym_001 < 1e-9)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("gamma1", g1)
show("gamma2", g2)
show("gamma3", g3)
show("spherical gamma", g)
show("exchange energy magnitude", exchange, "meV")
show("free Mn fraction", x_mn)
show("field B", field, "T")
show("temperature", temp, "K")
show("wave number k", k, "nm^-1")
show("hbar^2/2m0", C, "meV nm^2", 5)
show("heavy-hole energy at k", e_h, "meV")
show("light-hole energy at k", e_l, "meV")
show("light-heavy separation delta", delta, "meV")
show("mean Mn spin, Curie law", mean_s)
show("mean Mn spin, full thermal average", mean_s_full)
show("Zeeman energy b", b, "meV")
show("b/delta", b / delta)
show("parallel: heavy splitting", par[0], "meV")
show("parallel: light splitting", par[1], "meV")
show("perpendicular: first-order light splitting 2b", 2 * b, "meV")
show("perpendicular: exact heavy splitting", perp[0], "meV")
show("perpendicular: exact light splitting", perp[1], "meV")
show("cubic estimate 3b^3/(2 delta^2)", 1.5 * b**3 / delta**2, "meV")
show("exact ratio light perpendicular/parallel", perp[1] / par[1])
print("Neglected effects:")
show("orbital-moment splitting, B parallel k", 6 * g * MUB * field, "meV", 3)
show("light-hole cyclotron energy", 2 * (g1 + 2 * g) * MUB * field, "meV", 3)
show("k times magnetic length", k * np.sqrt(C / (MUB * field)), "", 3)
show("direct Zeeman parameter kappa", kappa)
show("direct Zeeman energy 2 kappa muB B", 2 * kappa * MUB * field, "meV", 3)
show("spin-orbit gap", so_gap, "meV")
show("six-band parallel light splitting", six_par[1], "meV")
show("six-band perpendicular light splitting", six_perp[1], "meV")
show("six-band perpendicular heavy splitting", six_perp[0], "meV")
show("six-band light ratio", six_perp[1] / six_par[1])
show("warping: largest perpendicular heavy splitting / b", scan[:, 1].max(), "", 3)
show("warping: smallest parallel light splitting / b", scan[:, 3].min(), "", 3)
show("warping: largest parallel light splitting / b", scan[:, 3].max(), "", 3)
show("warping: smallest perpendicular light splitting / b", scan[:, 5].min(), "", 3)
show("warping: largest perpendicular light splitting / b", scan[:, 4].max(), "", 3)
show("asymmetry coefficient", asym, "meV nm^3")
show("cubic asymmetry term alone: light splitting, k along [110]", asym_110[1], "meV", 3)
show("cubic asymmetry term alone: heavy splitting, k along [110]", asym_110[0], "meV", 2)
show("scattering time", tau * 1e12, "ps")
show("lifetime width hbar/tau", sc.hbar / tau / MEV, "meV", 3)
show("scattering time at which width equals 2b", sc.hbar / (2 * b * MEV) * 1e12, "ps", 3)
show("thermal energy kT", KB * temp, "meV", 3)
print("tests ok")
```

Output:

```
gamma1: 5
gamma2: 1.6
gamma3: 2
spherical gamma: 1.84
exchange energy magnitude: 900 meV
free Mn fraction: 0.02
field B: 0.05 T
temperature: 1.5 K
wave number k: 0.2 nm^-1
hbar^2/2m0: 38.1 meV nm^2
heavy-hole energy at k: 2.012 meV
light-hole energy at k: 13.23 meV
light-heavy separation delta: 11.22 meV
mean Mn spin, Curie law: 0.1306
mean Mn spin, full thermal average: 0.1304
Zeeman energy b: 0.7837 meV
b/delta: 0.06987
parallel: heavy splitting: 2.351 meV
parallel: light splitting: 0.7837 meV
perpendicular: first-order light splitting 2b: 1.567 meV
perpendicular: exact heavy splitting: 0.005703 meV
perpendicular: exact light splitting: 1.562 meV
cubic estimate 3b^3/(2 delta^2): 0.005738 meV
exact ratio light perpendicular/parallel: 1.993
Neglected effects:
orbital-moment splitting, B parallel k: 0.032 meV
light-hole cyclotron energy: 0.0502 meV
k times magnetic length: 22.9
direct Zeeman parameter kappa: 0.5
direct Zeeman energy 2 kappa muB B: 0.00289 meV
spin-orbit gap: 900 meV
six-band parallel light splitting: 0.7442 meV
six-band perpendicular light splitting: 1.542 meV
six-band perpendicular heavy splitting: 0.005699 meV
six-band light ratio: 2.072
warping: largest perpendicular heavy splitting / b: 0.191
warping: smallest parallel light splitting / b: 0.992
warping: largest parallel light splitting / b: 1.01
warping: smallest perpendicular light splitting / b: 1.84
warping: largest perpendicular light splitting / b: 2.15
asymmetry coefficient: 50 meV nm^3
cubic asymmetry term alone: light splitting, k along [110]: 0.4 meV
cubic asymmetry term alone: heavy splitting, k along [110]: 9.5e-05 meV
scattering time: 0.1 ps
lifetime width hbar/tau: 6.58 meV
scattering time at which width equals 2b: 0.42 ps
thermal energy kT: 0.129 meV
tests ok
```
